# The retarded dipole-quadrupole dispersion potential between two atoms: a program that tests the result

```python
"""Retarded electric dipole-quadrupole dispersion energy of two atoms.

Result under test (atomic units, c = 1/fine-structure constant), equal atoms:
  E_DQ(R) = -1/(6 pi R^8) int_0^inf dxi a1(i xi) a2(i xi) exp(-2x) P(x),
  x = xi R/c,  P = 90+180x+162x^2+84x^3+27x^4+6x^5+x^6.
Limits: -C8/R^8 with C8 = (15/pi) int a1 a2 dxi, and
        -(531 c/(16 pi)) a1(0) a2(0)/R^9.
a1, a2: dipole and quadrupole polarizabilities for z and (3z^2-r^2)/2.
The example is a pair of nonrelativistic ground-state hydrogen atoms.
"""
from math import factorial
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, roots_laguerre

c = 1.0 / constants.fine_structure
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
hartree_J = constants.physical_constants["Hartree energy"][0]


def poly_dq(x):
    return 90 + 180*x + 162*x**2 + 84*x**3 + 27*x**4 + 6*x**5 + x**6


def poly_dd(x):
    return 6 + 12*x + 10*x**2 + 4*x**3 + 2*x**4


# --- Test: imaginary-frequency formula against exact diagonalization -------
# Two two-level atoms coupled linearly to two common harmonic field modes.
gaps = (1.3, 0.7)
mode_freq = np.array([0.9, 1.7])
coupling_A = np.array([1.0, 0.6])
coupling_B = np.array([0.8, -0.5])
n_fock = 8
lower = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
number = np.diag(np.arange(n_fock))
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
excited = np.diag([0.0, 1.0])
one2, one_f = np.eye(2), np.eye(n_fock)


def product(*factors):
    out = np.eye(1)
    for factor in factors:
        out = np.kron(out, factor)
    return out


position = lower + lower.T
H_free = (gaps[0]*product(excited, one2, one_f, one_f)
          + gaps[1]*product(one2, excited, one_f, one_f)
          + mode_freq[0]*product(one2, one2, number, one_f)
          + mode_freq[1]*product(one2, one2, one_f, number))
V_A = -(coupling_A[0]*product(sigma_x, one2, position, one_f)
        + coupling_A[1]*product(sigma_x, one2, one_f, position))
V_B = -(coupling_B[0]*product(one2, sigma_x, position, one_f)
        + coupling_B[1]*product(one2, sigma_x, one_f, position))


def ground(strength_A, strength_B):
    return np.linalg.eigvalsh(H_free + strength_A*V_A + strength_B*V_B)[0]


def interaction_coefficient(s):
    joint = ground(s, s) - ground(s, 0) - ground(0, s) + ground(0, 0)
    return joint / s**4


model_exact = (4*interaction_coefficient(0.02)
               - interaction_coefficient(0.04)) / 3


def model_integrand(xi):
    response = np.prod([2*g/(g*g + xi*xi) for g in gaps])
    field = np.sum(coupling_A*coupling_B*2*mode_freq/(mode_freq**2 + xi*xi))
    return response * field**2


model_formula = -quad(model_integrand, 0, np.inf)[0] / (2*np.pi)
assert abs(model_exact/model_formula - 1) < 1e-3

# --- Test: field tensors from an explicit sum over vacuum plane waves ------
# The Gaussian factor equals one at the pole k = i kappa. It regularizes the
# sum and changes it only by terms of order exp(-R^2/(4*smear)).
nodes, weights = np.polynomial.legendre.leggauss(160)
k_max, smear, R_test = 65.0, 0.01, 1.5
k = 0.5*k_max*(nodes + 1)
w_k = 0.5*k_max*weights
phi = 2*np.pi*np.arange(8)/8
cos_t = np.repeat(nodes, 8)
sin_t = np.sqrt(1 - cos_t**2)
phi_all = np.tile(phi, len(nodes))
direction = np.stack([sin_t*np.cos(phi_all), sin_t*np.sin(phi_all), cos_t], 1)
w_dir = np.repeat(weights, 8)*2*np.pi/8
outer = np.einsum("di,dj->dij", direction, direction)
transverse = np.eye(3) - outer
theta = 1.5*outer - 0.5*np.eye(3)
theta_zz_mean = np.sum(w_dir*theta[:, 2, 2]**2)/(4*np.pi)
phase = np.exp(1j*np.outer(k, cos_t)*R_test)
mode_rows = []
for kappa in (0.8, 2.0):
    x = kappa*R_test
    radial = (w_k*k**2*4*np.pi/(2*np.pi)**3
              * np.exp(-smear*(k**2 + kappa**2))/(k**2 + kappa**2))
    field_dir = w_dir*((radial*k**2) @ phase)
    grad_dir = w_dir*((1j*radial*k**3) @ phase)
    D = np.einsum("d,dij->ij", field_dir, transverse).real
    G = np.einsum("d,dij,dk->ijk", grad_dir, transverse, direction).real
    S = 0.5*(G + G.transpose(0, 2, 1))
    dd_sum = np.sum(D**2)*R_test**6
    dq_sum = np.sum(S**2)*R_test**8
    dq_formula = np.exp(-2*x)*poly_dq(x)
    assert abs(dd_sum/(np.exp(-2*x)*poly_dd(x)) - 1) < 1e-6
    assert abs(dq_sum/dq_formula - 1) < 1e-6
    assert np.max(np.abs(np.einsum("ijj->i", S))) < 1e-7
    # Spherical average of the quadrupole response to this field gradient.
    projected = np.einsum("djk,ijk->di", theta, S)/3
    response = np.sum(w_dir[:, None]*projected**2)/(4*np.pi)/theta_zz_mean
    assert abs(response/np.sum(S**2) - 1/6) < 1e-9
    mode_rows.append((x, dq_sum, dq_formula))


# --- Hydrogen polarizabilities from a Laguerre basis -----------------------
def hydrogen_states(l, size):
    """Excitation energies and squared matrix elements of r^l P_l(cos)."""
    t, w = roots_laguerre(60)
    r, w = t/2, w/2
    p, dp = [], []
    for n in range(size):
        L = eval_genlaguerre(n, 2*l + 2, 2*r)
        dL = -2*eval_genlaguerre(n-1, 2*l + 3, 2*r) if n else 0*r
        value = r**(l+1)*L
        slope = (l+1)*r**l*L + r**(l+1)*dL - value
        norm = np.sqrt(np.sum(w*value**2))
        p.append(value/norm)
        dp.append(slope/norm)
    p, dp = np.array(p), np.array(dp)
    overlap = (p*w) @ p.T
    H = 0.5*(dp*w) @ dp.T + (p*w*(l*(l+1)/(2*r*r) - 1/r)) @ p.T
    energy, vec = eigh(H, overlap)
    moment = vec.T @ (p @ (w*r**l*2*r))
    return energy + 0.5, moment**2/(2*l + 1)


omega1, strength1 = hydrogen_states(1, 20)
omega2, strength2 = hydrogen_states(2, 20)


def polarizability(xi, omega, strength):
    xi = np.atleast_1d(xi)[:, None]
    return np.sum(2*omega*strength/(omega**2 + xi**2), axis=1)


def a1(xi):
    return polarizability(xi, omega1, strength1)


def a2(xi):
    return polarizability(xi, omega2, strength2)


a1_0, a2_0 = a1(0.0)[0], a2(0.0)[0]


def mean_power(n):
    return factorial(n+2)/2**(n+1)


# Static values from the closed first-order wavefunction of hydrogen.
for l, value in ((1, a1_0), (2, a2_0)):
    closed = 2/(2*l+1)*(mean_power(2*l)/l + mean_power(2*l+1)/(l+1))
    assert abs(value/closed - 1) < 1e-9

gl_t, gl_w = np.polynomial.legendre.leggauss(400)


def frequency_grid(R):
    scale = 1/(2 + R/c)
    return scale*(1+gl_t)/(1-gl_t), gl_w*2*scale/(1-gl_t)**2


def energy_dq(R):
    xi, w = frequency_grid(R)
    x = xi*R/c
    integral = np.sum(w*a1(xi)*a2(xi)*np.exp(-2*x)*poly_dq(x))
    return -integral/(6*np.pi*R**8)


def energy_dd(R):
    xi, w = frequency_grid(R)
    x = xi*R/c
    integral = np.sum(w*a1(xi)**2*np.exp(-2*x)*poly_dd(x))
    return -integral/(2*np.pi*R**6)


xi0, w0 = frequency_grid(0.0)
integral_a1a2 = np.sum(w0*a1(xi0)*a2(xi0))
C8 = 15/np.pi*integral_a1a2


# --- Test: C8 from the static Coulomb interaction and a double state sum ---
def octic_solid(d):
    return (5*d[..., 2]**3 - 3*d[..., 2]*np.sum(d*d, axis=-1))/2


# The R^-4 Coulomb term is a cubic solid harmonic of r2-r1. This combination
# of differences extracts exactly its part linear in r1.
total = 0.0
for r1 in np.vstack([np.eye(3), -np.eye(3)]):
    f = {h: octic_solid(direction - h*r1) for h in (-2, -1, 1, 2)}
    linear = (8*(f[1] - f[-1]) - (f[2] - f[-2]))/12
    total += np.sum(w_dir*linear**2)/(4*np.pi)/6
coulomb_factor = total/((1/3)*theta_zz_mean)
double_sum = np.sum(np.outer(strength1, strength2)
                    / (omega1[:, None] + omega2[None, :]))
C8_states = 2*coulomb_factor*double_sum
assert abs(C8_states/C8 - 1) < 1e-8
o1s, s1s = hydrogen_states(1, 14)
o2s, s2s = hydrogen_states(2, 14)
C8_small = 15/np.pi*np.sum(w0*polarizability(xi0, o1s, s1s)
                           * polarizability(xi0, o2s, s2s))
assert abs(C8_small/C8 - 1) < 1e-6

# --- Tests: limiting laws ---------------------------------------------------
assert abs(-energy_dq(0.1)*0.1**8/C8 - 1) < 1e-6
W6 = 3/(np.pi*c**2)*np.sum(w0*xi0**2*a1(xi0)*a2(xi0))
R_small = 0.1    # a mathematical limit only: real atoms overlap here
xi_s, w_s = frequency_grid(R_small)
x_s = xi_s*R_small/c
shift = -np.sum(w_s*a1(xi_s)*a2(xi_s)
                * (np.exp(-2*x_s)*poly_dq(x_s) - 90))/(6*np.pi*R_small**2)
assert abs(shift/W6 - 1) < 0.02   # next term is smaller by order R/c

K9 = 531*c/(16*np.pi)*a1_0*a2_0
assert abs(-energy_dq(1e6)*1e54/K9 - 1) < 1e-5
K7_dd = 23*c/(4*np.pi)*a1_0**2
b1 = np.sum(2*strength1/omega1**3)
K9_dd = 129*c**3/(4*np.pi)*a1_0*b1
R_far = 3e4
residual = (energy_dd(R_far) + K7_dd/R_far**7)*R_far**9
assert abs(residual/K9_dd - 1) < 0.01


def local_exponent(R, h=1e-3):
    ratio = energy_dq(R*np.exp(h))/energy_dq(R*np.exp(-h))
    return -np.log(ratio)/(2*h)


distances = [10, 20, 50, 100, 200, 500, 1000, 2000, 5000, 10000, 100000]
factors = [-energy_dq(float(R))*float(R)**8/C8 for R in distances]
assert np.all(np.diff([1.0] + factors) < 0)
assert abs(local_exponent(10.0) - 8) < 0.01
assert abs(local_exponent(1e5) - 9) < 0.01

R_cross = K9/C8
print("Atomic units: a0 = bohr, Eh = hartree")
print(f"speed of light c = {c:.6f} a.u.")
print(f"model atoms, exact 4th-order coefficient = {model_exact:.6f}")
print(f"model atoms, frequency integral          = {model_formula:.6f}")
for x, summed, formula in mode_rows:
    print(f"x={x:.1f}: R^8 S^2 mode sum {summed:.6f}, formula {formula:.6f}")
print(f"Coulomb angular factor = {coulomb_factor:.6f}")
print(f"H static dipole polarizability a1 = {a1_0:.6f} a.u.")
print(f"H static quadrupole polarizability a2 = {a2_0:.6f} a.u.")
print(f"integral of a1*a2 over xi = {integral_a1a2:.6f} a.u.")
print(f"C8 from frequency integral = {C8:.6f} Eh a0^8")
print(f"C8 from double state sum   = {C8_states:.6f} Eh a0^8")
print(f"C8 with 14 basis functions = {C8_small:.6f} Eh a0^8")
print(f"C8 in SI = {C8*hartree_J*(bohr_nm*1e-9)**8:.4e} J m^8")
print(f"DQ first short-range correction W6 = {W6:.4e} Eh a0^6")
print(f"DQ far coefficient K9 = {K9:.6e} Eh a0^9")
print(f"K9 in SI = {K9*hartree_J*(bohr_nm*1e-9)**9:.4e} J m^9")
print(f"crossing K9/C8 = {R_cross:.2f} a0 = {R_cross*bohr_nm:.2f} nm")
print(f"DQ factor at crossing = {-energy_dq(R_cross)*R_cross**8/C8:.4f}")
print(f"DQ local exponent at crossing = {local_exponent(R_cross):.4f}")
print(f"DD far coefficient K7 = {K7_dd:.6e} Eh a0^7")
print(f"curvature b of a1(i xi) = {b1:.6f} a.u.")
print(f"DD R^-9 coefficient (repulsive) = {K9_dd:.6e} Eh a0^9")
print(f"ratio of DD to DQ R^-9 coefficients = {K9_dd/K9:.4e}")
print("R/a0, E_DQ/Eh, E_DQ/(-C8/R^8), E_DQ/(-K9/R^9), exponent, E_DD/Eh")
for R, factor in zip(distances, factors):
    R = float(R)
    e = energy_dq(R)
    print(f"{R:7.0f} {e:.4e} {factor:.5f} {-e*R**9/K9:.5f} "
          f"{local_exponent(R):.4f} {energy_dd(R):.4e}")
print("PASS")
```

Printed output:

```
Atomic units: a0 = bohr, Eh = hartree
speed of light c = 137.035999 a.u.
model atoms, exact 4th-order coefficient = -0.589693
model atoms, frequency integral          = -0.589694
x=1.2: R^8 S^2 mode sum 68.794609, formula 68.794609
x=3.0: R^8 S^2 mode sum 21.639507, formula 21.639507
Coulomb angular factor = 15.000000
H static dipole polarizability a1 = 4.500000 a.u.
H static quadrupole polarizability a2 = 15.000000 a.u.
integral of a1*a2 over xi = 26.054083 a.u.
C8 from frequency integral = 124.399084 Eh a0^8
C8 from double state sum   = 124.399084 Eh a0^8
C8 with 14 basis functions = 124.399084 Eh a0^8
C8 in SI = 3.3349e-98 J m^8
DQ first short-range correction W6 = 3.8304e-04 Eh a0^6
DQ far coefficient K9 = 9.771542e+04 Eh a0^9
K9 in SI = 1.3862e-105 J m^9
crossing K9/C8 = 785.50 a0 = 41.57 nm
DQ factor at crossing = 0.6414
DQ local exponent at crossing = 8.4875
DD far coefficient K7 = 5.078994e+03 Eh a0^7
curvature b of a1(i xi) = 26.583333 a.u.
DD R^-9 coefficient (repulsive) = 3.160136e+09 Eh a0^9
ratio of DD to DQ R^-9 coefficients = 3.2340e+04
R/a0, E_DQ/Eh, E_DQ/(-C8/R^8), E_DQ/(-K9/R^9), exponent, E_DD/Eh
     10 -1.2436e-06 0.99970 0.01273 8.0006 -6.4967e-06
     20 -4.8538e-09 0.99885 0.02543 8.0022 -1.0141e-07
     50 -3.1639e-12 0.99350 0.06324 8.0120 -4.1284e-10
    100 -1.2162e-14 0.97765 0.12446 8.0392 -6.3385e-12
    200 -4.5262e-17 0.93144 0.23716 8.1109 -9.4157e-14
    500 -2.4543e-20 0.77067 0.49056 8.3291 -3.1856e-16
   1000 -7.0166e-23 0.56404 0.71807 8.5771 -3.6450e-18
   2000 -1.6909e-25 0.34797 0.88600 8.8040 -3.5158e-20
   5000 -4.8859e-29 0.15342 0.97659 8.9550 -6.3495e-23
  10000 -9.7115e-32 0.07807 0.99386 8.9878 -5.0479e-25
 100000 -9.7709e-41 0.00785 0.99994 8.9999 -5.0787e-32
PASS
```
